# Sheet density under a doped polar barrier: a wrong count and its repair

My first attempt below is **wrong**. It credits the electron gas with the whole donor charge $qN_Dd$ of a depleted barrier, although the gate holds the surface barrier fixed. I carry it through to a number, test that number against the boundary conditions, locate the faulty line and derive the result again.

## Model and conventions

The structure is laterally uniform. The coordinate $x$ runs from the Schottky gate at $x=0$ through the AlGaN barrier to the interface at $x=d$, and GaN fills $x>d$. The elementary charge is $q>0$, and $F$ is the electric field along $+x$. My premises are these.

1. The barrier has a uniform absolute permittivity $\varepsilon$, and I write $C=\varepsilon/d$.
2. The spontaneous and piezoelectric polarisation is fixed and uniform within each layer, so its bound charge sits on the boundary planes. The net bound charge per area at $x=d$ is $\sigma>0$.
3. The barrier contains a uniform donor density $N_D$ and is fully depleted: every donor is ionised and the layer holds no electrons. There are no other charged defects.
4. The GaN holds $n_s>0$ electrons per area and no other space charge, and the field vanishes deep inside it.
5. The gate fixes the surface barrier $q\phi_b$, the height of the barrier's conduction band edge above the metal's Fermi level, at a value independent of $N_D$.

I denote by $Q_0$ the net charge per area on the plane $x=0$, which is the free charge on the metal plus the bound charge of the barrier's top face. The field inside the metal is zero, so Gauss's law gives $Q_0=\varepsilon F(0^+)$.

Energies are measured from the Fermi level of the channel. The symbol $E_F$ stands for the height of that level above the GaN conduction band edge at the interface, and $\Delta E_c>0$ is the conduction band offset. With a gate voltage $V_G$ relative to the channel, the band edge at the two ends of the barrier is

$$E_c(0)=q(\phi_b-V_G),\qquad E_c(d^-)=\Delta E_c-E_F .$$

An electron has charge $-q$, so $dE_c/dx=qF$. The drop of the band edge across the barrier, expressed as a voltage, is therefore

$$V_b\equiv\phi_b-V_G-\frac{\Delta E_c}{q}+\frac{E_F}{q}=-\int_0^d F\,dx . \tag{1}$$

To obtain numbers I need a relation between $E_F$ and $n_s$. I assume the linear channel law

$$E_F=\frac{n_s}{g}, \tag{2}$$

in which the single constant $g$ stands for both the rise of the confined level and its filling.

The setting is a barrier of Al$_{0.2}$Ga$_{0.8}$N, 15 nm thick, with a silicon donor density of 3 × 10¹⁸ cm⁻³, at $V_G=0$ unless I say otherwise. The donors amount to $N_Dd=$ 4.50 × 10¹² cm⁻². The remaining parameters are assumed round values, so every number below belongs to this model of the structure.

| Assumed parameter | Value |
|---|---|
| Relative permittivity $\varepsilon/\varepsilon_0$ | 9 |
| Interface bound charge $\sigma/q$ | 10¹³ cm⁻² |
| Surface barrier $\phi_b$ | 1.2 V |
| Band offset $\Delta E_c$ | 0.3 eV |
| Channel constant $g$ | 4 × 10¹³ cm⁻² eV⁻¹ |
| Donor binding energy $E_D$ | 0.03 eV |

These values give $C/q=$ 3.32 × 10¹² cm⁻² V⁻¹.

## The wrong attempt

**This section contains a false step, and its result is wrong.**

I begin with an undoped barrier. Its field is uniform, so (1) gives $F=-V_b/d$, and the charge on the gate plane is

$$Q_0=-CV_b\qquad(N_D=0). \tag{W1}$$

Next I add the donors. The field vanishes both in the metal and deep in the GaN, so the charges between these two regions sum to zero:

$$Q_0+qN_Dd+\sigma-qn_s=0 . \tag{W2}$$

I then argue that doping changes neither the surface barrier nor the capacitance $C$, and that the gate charge should therefore keep its form:

$$Q_0=-CV_b\qquad(N_D>0). \tag{W3}$$

Putting (W3) into (W2) sends every donated electron to the channel:

$$qn_s=\sigma+qN_Dd-CV_b\qquad\text{(wrong)}. \tag{W4}$$

The drop $V_b$ contains $E_F$, and (2) turns the corresponding term $CE_F/q$ into $\eta\,qn_s$, where

$$\eta=\frac{C}{q^2g}.$$

In the model $\eta=$ 0.0829. Collecting the terms in $n_s$, and calling the wrong density $n_w$, I get

$$n_w=\frac{\sigma+qN_Dd-C\,(\phi_b-V_G-\Delta E_c/q)}{q\,(1+\eta)}\qquad\text{(wrong)}. \tag{W5}$$

The wrong answer for the setting is $n_w=$ 1.06 × 10¹³ cm⁻².

## The symptom

Equation (W4) reduces to the undoped result at $N_D=0$, and it satisfies charge neutrality. I built both properties into it, so neither can expose the mistake. The condition I have not imposed on the doped barrier is the integral in (1). To test it, I rebuild the band edge from my answer, starting in the GaN and working back to the gate.

A Gauss box reaching from just inside the barrier to deep in the GaN encloses the charge $\sigma-qn_s$, and no flux leaves through its far face. Hence

$$\varepsilon F(d^-)=qn_s-\sigma .$$

Inside the barrier $\varepsilon\,dF/dx=qN_D$. Integrating from the interface back to a point $x$ gives

$$\varepsilon F(x)=qn_s-\sigma-qN_D\,(d-x). \tag{3}$$

A second integration gives the band drop that belongs to any proposed density:

$$-\int_0^dF\,dx=\frac{\sigma-qn_s}{C}+V_D,\qquad V_D\equiv\frac{qN_Dd^2}{2\varepsilon}. \tag{4}$$

According to (W4), $(\sigma-qn_s)/C=V_b-2V_D$. The right side of (4) then equals $V_b-V_D$, whereas (1) demands $V_b$. The rebuilt band edge reaches the gate too low by $qV_D$, which corresponds to a surface barrier

$$\phi_b^{\text{rebuilt}}=\phi_b-V_D .$$

In the setting $V_D=$ 0.679 V. I put in a surface barrier of 1.2 V, and my answer returns 0.521 V. **The wrong density violates the boundary condition from which I claimed to derive it.**

A limiting case shows the same defect without numbers. The argument from (W1) to (W4) uses the total donor charge and makes no reference to its position, so it would apply equally to a thin sheet of donors pushed up against the metal. Such a sheet changes the field over a vanishing length and contributes nothing to the integral in (1). The equation for $n_s$ is then that of the undoped barrier, and the channel gains nothing. My argument would still award it the whole sheet.

## The faulty line

Line (W1) is correct for the undoped barrier, and (W2) is Gauss's law. The fault is **(W3)**.

Equation (1) fixes the mean of the field across the barrier at $-V_b/d$, while $Q_0$ is set by the field at the gate. These two fields coincide when the barrier is free of charge. With uniform donors the field (3) is linear in $x$, and its mean is its value at the midplane:

$$\varepsilon F(d/2)=-CV_b .$$

Between the gate and the midplane lies the donor charge $qN_Dd/2$, so $\varepsilon F(0^+)=\varepsilon F(d/2)-qN_Dd/2$. The line that must replace (W3) is

$$Q_0=-CV_b-\frac{qN_Dd}{2}. \tag{5}$$

At a given $V_b$, doping makes the gate plane more negative by half the donor charge. In (W3) I treated a condition on the potential as though it were a condition on the charge. If $Q_0$ itself were held fixed, (W2) would indeed give the channel all $N_Dd$ electrons, but the surface barrier would then have to change, contrary to premise 5.

## The mended derivation

Inserting (5) into the neutrality condition (W2) gives $qn_s=\sigma+qN_Dd/2-CV_b$. Written out at zero gate voltage, this is

$$\boxed{\,qn_s=\sigma+\frac{qN_Dd}{2}-\frac{\varepsilon}{d}\left(\phi_b-\frac{\Delta E_c}{q}+\frac{E_F}{q}\right)} \tag{6}$$

and a gate voltage replaces $\phi_b$ by $\phi_b-V_G$. The result holds under premises 1 to 5 and does not use the channel law (2). It gives $(\sigma-qn_s)/C=V_b-V_D$, so (4) returns $V_b$ and the rebuilt band edge meets the gate at the prescribed height.

To settle the limiting case as well, I repeat the calculation for an arbitrary profile $N(x)$ of ionised donors. Integration by parts, with $\varepsilon\,dF/dx=qN(x)$, gives

$$\int_0^dF\,dx=d\,F(d^-)-\frac{q}{\varepsilon}\int_0^d x\,N(x)\,dx .$$

The left side is $-V_b$, and $\varepsilon F(d^-)=qn_s-\sigma$ as before. Therefore

$$qn_s=\sigma+q\int_0^d\frac{x}{d}\,N(x)\,dx-CV_b . \tag{7}$$

At fixed $V_b$, a donor at depth $x$ contributes the fraction $x/d$ of an electron to the channel and, by neutrality, the fraction $1-x/d$ to the gate. A sheet against the metal contributes nothing to the channel, as the limiting case required. A uniform profile has mean weight $1/2$, which reproduces (6). The wrong formula (W4) is the value of (7) for a barrier whose donors all sit at the interface.

With the channel law (2), the mended density becomes

$$n_s=\frac{\sigma+qN_Dd/2-C\,(\phi_b-V_G-\Delta E_c/q)}{q\,(1+\eta)}. \tag{8}$$

Let $n_u$ be its value at $N_D=0$. The gain from doping is

$$n_s-n_u=\frac{N_Dd}{2\,(1+\eta)}. \tag{9}$$

The share of one half thus applies at fixed surface barrier and fixed $E_F$. When $E_F$ rises with the density, $V_b$ rises too, and further electrons go to the gate. In the model the channel receives 46.2 % of the donated electrons and the gate receives 53.8 %.

## Size of the error

Subtracting (8) from (W5) gives

$$n_w-n_s=\frac{N_Dd}{2\,(1+\eta)}, \tag{10}$$

which equals the true gain (9). The slip doubles the effect of the doping. Conversely, if I used (W5) to infer $N_D$ from a known sheet density, I would obtain half the true donor density.

I define the threshold voltage $V_T$ as the gate voltage at which (8) reaches zero, keeping full depletion as a premise along the sweep:

$$V_T=\phi_b-\frac{\Delta E_c}{q}-\frac{\sigma}{C}-V_D . \tag{11}$$

Formula (W5) gives the same expression with $2V_D$ in place of $V_D$. The undoped reference density is $n_u=$ 6.48 × 10¹² cm⁻², and the two calculations compare as follows.

| Quantity | Wrong | Mended |
|---|---|---|
| Sheet density (cm⁻²) | 1.06 × 10¹³ | 8.56 × 10¹² |
| Gain over the undoped barrier (cm⁻²) | 4.16 × 10¹² | 2.08 × 10¹² |
| $E_F$ (eV) | 0.266 | 0.214 |
| $Q_0/q$ (cm⁻²) | −3.87 × 10¹² | −5.94 × 10¹² |
| Rebuilt surface barrier (V) | 0.521 | 1.20 |
| Threshold voltage (V) | −3.47 | −2.79 |

The wrong density is too high by 2.08 × 10¹² cm⁻², or 24 % of the mended value. The wrong threshold is too negative by 0.679 V.

Since $CV_D=qN_Dd/2$, the surplus term in (W4) acts like an extra gate voltage $V_D$. The wrong curve of density against gate voltage is the mended curve shifted by $V_D$ towards negative voltages. At gate voltages above both thresholds, the two curves have the same slope $C/[q(1+\eta)]$. The shift depends on $N_D$, $d$ and $\varepsilon$ and is independent of the assumed $\sigma$, $\phi_b$, $\Delta E_c$ and $g$.

I can also bound the density error without the linear law. Let $E_F$ be any non-decreasing function of $n_s$, and let $\delta n$ and $\delta E_F$ be the wrong values minus the mended ones. Subtracting (6) from (W4) gives

$$q\,\delta n+\frac{C}{q}\,\delta E_F=\frac{qN_Dd}{2}.$$

The two terms on the left cannot have opposite signs, so $0<\delta n\le N_Dd/2$. In the setting the upper bound is 2.25 × 10¹² cm⁻², and it is reached when $E_F$ does not move.

## Checking the depletion premise

It remains to confirm that the mended solution leaves the donors empty at $V_G=0$, where gate and channel share one Fermi level. I take zero-temperature occupation, so a donor is ionised if its level $E_c(x)-E_D$ lies above the Fermi level.

The mended density is smaller than $\sigma/q$, which makes $F(d^-)$ negative. By (3) the field increases with $x$, so it is negative throughout the barrier, and the band edge falls monotonically from the gate to the interface. Its lowest value is $\Delta E_c-E_F=$ 0.086 eV, which exceeds the assumed binding energy of 0.03 eV. Every donor level and every conduction state of the barrier therefore lies above the Fermi level, and the model's sheet density $n_s=$ 8.56 × 10¹² cm⁻² is consistent with full depletion.